# Electron-phonon coupling from tabulated densities of states with a conserved electron number: a program that tests the result

```python
"""
Electron-phonon coupling factor from a tabulated density of states (DOS).

Result under test:
    G(Te) = pi hbar kB lambda<w^2> n_at I(mu,Te) / g(eF),
    I = integral g(e)^2 (-df/de) de,
with mu(Te) fixed by integral g f de = N. Holding mu = eF instead gives a
relative error that tends to (pi^2/3) (kB Te g'/g)^2 at low temperature.

Symbols: g = DOS (states/eV/atom, both spins), linear between table rows;
f = Fermi function; eF = chemical potential at T = 0; N = electrons/atom;
n_at = atoms per volume; lambda<w^2> = 2 integral w a2F(w) dw.
Energies are in eV; kT means kB times temperature.
The table is a round model in the regime of copper, not a computed band.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, spence

KB = const.k / const.e
HBAR = const.hbar / const.e

# ---------- model input ----------
energy = np.array([-9.5, -9, -8, -7, -6, -5.5, -5, -4.5, -4, -3.5, -3,
                   -2.5, -2, -1.5, -1, 1, 5, 10, 20, 30], float)
dos = np.array([0, .10, .15, .20, .25, .50, 2.0, 2.6, 2.9, 3.2, 2.8,
                3.2, 2.4, .40, .32, .28, .28, .35, .45, .50])
electrons = 11.0
lambda_w2 = 30e-6          # hbar^2 lambda<w^2>, eV^2
atom_density = 85e27       # m^-3
debye_energy = 0.030       # eV
lattice_T = 300.0          # K


# ---------- algorithm ----------
def segment_fillings(e, g, mu, kT):
    """Integral of g f over every table segment, in closed form."""
    x = (mu - e) / kT
    first = kT * np.logaddexp(0, x)
    dilog = spence(1 + np.exp(-np.abs(x)))      # Li2(-exp(-|x|))
    second = kT**2 * np.where(x <= 0, -dilog,
                              np.pi**2 / 6 + x**2 / 2 + dilog)
    slope = np.diff(g) / np.diff(e)
    return (g[:-1] * first[:-1] - g[1:] * first[1:]
            + slope * (second[:-1] - second[1:]))


def electron_count(e, g, mu, kT):
    return segment_fillings(e, g, mu, kT).sum()


def coupling_integral(e, g, mu, kT):
    slope = np.diff(g) / np.diff(e)
    ends = g**2 * expit((mu - e) / kT)
    return ends[0] - ends[-1] + 2 * np.sum(
        slope * segment_fillings(e, g, mu, kT))


def cold_count(e, g, level):
    below = e < level
    nodes = np.append(e[below], level)
    return np.trapezoid(np.interp(nodes, e, g), nodes) if hasattr(
        np, "trapezoid") else np.trapz(np.interp(nodes, e, g), nodes)


def fermi_energy(e, g, number):
    return brentq(lambda v: cold_count(e, g, v) - number,
                  e[0] + 1e-9, e[-1], xtol=1e-13)


def chemical_potential(e, g, number, kT):
    return brentq(lambda v: electron_count(e, g, v, kT) - number,
                  e[0], e[-1], xtol=1e-13)


def fixed_mu_error(e, g, number, kT):
    """Relative error of G when mu is held at the T = 0 value."""
    e_f = fermi_energy(e, g, number)
    mu = chemical_potential(e, g, number, kT)
    return (coupling_integral(e, g, e_f, kT)
            / coupling_integral(e, g, mu, kT) - 1)


eF = fermi_energy(energy, dos, electrons)
gF = np.interp(eF, energy, dos)


def coupling_factor(integral):
    """G in W m^-3 K^-1 from the integral I in eV^-2 per atom^2."""
    return (np.pi * const.k * lambda_w2 * const.e**2 / const.hbar
            * integral / gF * atom_density / const.e)


# ---------- closed segment formulas against direct quadrature ----------
gauss_x, gauss_w = np.polynomial.legendre.leggauss(8)


def quadrature(function, e, kT):
    total = 0.0
    for left, right in zip(e[:-1], e[1:]):
        pieces = int(np.ceil((right - left) / (0.5 * kT)))
        edges = np.linspace(left, right, pieces + 1)
        half = (edges[1] - edges[0]) / 2
        points = (edges[:-1] + half)[:, None] + half * gauss_x
        total += half * np.sum(function(points) * gauss_w)
    return total


worst_quadrature = 0.0
for T in (300.0, 3000.0, 20000.0):
    kT = KB * T
    mu = chemical_potential(energy, dos, electrons, kT)
    direct_n = quadrature(lambda v: np.interp(v, energy, dos)
                          * expit((mu - v) / kT), energy, kT)
    direct_i = quadrature(
        lambda v: np.interp(v, energy, dos)**2 * expit((mu - v) / kT)
        * expit((v - mu) / kT) / kT, energy, kT)
    closed_i = coupling_integral(energy, dos, mu, kT)
    worst_quadrature = max(worst_quadrature, abs(direct_n / electrons - 1),
                           abs(direct_i / closed_i - 1))
assert worst_quadrature < 1e-8


# ---------- G against the full golden-rule power ----------
def golden_rule_power(T_e, T_l):
    """Emission minus absorption, Debye-like a2F = c w^2, in W m^-3."""
    kT = KB * T_e
    mu = chemical_potential(energy, dos, electrons, kT)
    c = 2 * lambda_w2 / debye_energy**4
    step = 0.002
    e = np.arange(-12, 32, step) + step / 2
    g_low = np.interp(e, energy, dos, left=0, right=0)
    f_low = expit((mu - e) / kT)
    nodes, weights = np.polynomial.legendre.leggauss(12)
    total = 0.0
    for node, weight in zip(nodes, weights):
        w = debye_energy * (node + 1) / 2
        g_high = np.interp(e + w, energy, dos, left=0, right=0)
        f_high = expit((mu - e - w) / kT)
        n_l = 1 / np.expm1(w / (KB * T_l))
        net = f_high * (1 - f_low) * (n_l + 1) - f_low * (1 - f_high) * n_l
        total += (weight * debye_energy / 2 * c * w**2 * w
                  * np.sum(g_low * g_high * net) * step)
    return 2 * np.pi / (HBAR * gF) * total * atom_density * const.e


golden_ratio = {}
for T in (3000.0, 10000.0):
    kT = KB * T
    mu = chemical_potential(energy, dos, electrons, kT)
    G = coupling_factor(coupling_integral(energy, dos, mu, kT))
    golden_ratio[T] = golden_rule_power(T, lattice_T) / (G * (T - lattice_T))
    assert abs(golden_ratio[T] - 1) < 0.02   # finite phonon energy
assert abs(golden_rule_power(3000.0, 3000.0)) < 1e-6 * abs(
    golden_rule_power(3000.0, lattice_T))

# ---------- low-temperature error law, falling and rising DOS ----------
row = np.searchsorted(energy, eF)
slope_F = (dos[row] - dos[row - 1]) / (energy[row] - energy[row - 1])


def low_T_law(kT, log_slope):
    return np.pi**2 / 3 * (kT * log_slope)**2


cold_kT = KB * 500
cold_error = fixed_mu_error(energy, dos, electrons, cold_kT)
cold_law = low_T_law(cold_kT, slope_F / gF)
assert slope_F < 0 and abs(cold_error / cold_law - 1) < 0.01

root_e = np.linspace(0, 30, 3001)
root_error = fixed_mu_error(root_e, np.sqrt(root_e), 2 / 3 * 7**1.5, 0.2)
root_law = low_T_law(0.2, 1 / (2 * 7.0))
assert abs(root_error / root_law - 1) < 0.03   # next order in (kT/eF)^2

# ---------- a table for which the fixed potential underestimates G ----------
odd_e = np.array([-10, -3, -2.99, -1.01, -1, 0, 1.94, 1.95, 2.05, 2.06, 15])
odd_g = np.array([1, 1, 3, 3, 1, 1, 1, 21, 21, 1, 1], float)
odd_error = fixed_mu_error(odd_e, odd_g, cold_count(odd_e, odd_g, 0.0), 0.5)
assert odd_error < -0.001

# ---------- cause: remove the d band ----------
background = dos.copy()
inside = (energy > -6) & (energy < -1)
background[inside] = np.interp(energy[inside], [-6, -1], [.25, .32])
d_part = dos - background
hot_T = 10000.0
hot_kT = KB * hot_T
hot_error = fixed_mu_error(energy, dos, electrons, hot_kT)
background_error = fixed_mu_error(
    energy, background, cold_count(energy, background, eF), hot_kT)
assert abs(background_error) < 0.1 * hot_error

# ---------- neglected effects at 10000 K ----------
hot_mu = chemical_potential(energy, dos, electrons, hot_kT)
hot_I = coupling_integral(energy, dos, hot_mu, hot_kT)
hot_I_fixed = coupling_integral(energy, dos, eF, hot_kT)
bg_I = coupling_integral(energy, background, hot_mu, hot_kT)
bg_I_fixed = coupling_integral(energy, background, eF, hot_kT)
half_I = bg_I + 0.5 * (hot_I - bg_I)
half_I_fixed = bg_I_fixed + 0.5 * (hot_I_fixed - bg_I_fixed)

shift = 0.3
wide_e = np.union1d(energy, energy - shift)
wide_g = (np.interp(wide_e, energy, background)
          + np.interp(wide_e + shift, energy, d_part))
wide_g[wide_e < energy[0]] = 0.0
shift_mu = chemical_potential(wide_e, wide_g, electrons, hot_kT)
shift_I = coupling_integral(wide_e, wide_g, shift_mu, hot_kT)
shift_error = fixed_mu_error(wide_e, wide_g, electrons, hot_kT)
assert abs(fermi_energy(wide_e, wide_g, electrons) - eF) < 1e-6

top_kT = KB * 20000
top_mu = chemical_potential(energy, dos, electrons, top_kT)
lost_tail = dos[-1] * top_kT * np.logaddexp(0, (top_mu - energy[-1]) / top_kT)

# ---------- naive sum over table rows at 1000 K ----------
kT = KB * 1000
mu = chemical_potential(energy, dos, electrons, kT)
row_values = (dos**2 * expit((mu - energy) / kT)
              * expit((energy - mu) / kT) / kT)
naive_I = np.sum((row_values[1:] + row_values[:-1]) / 2 * np.diff(energy))
naive_ratio = naive_I / coupling_integral(energy, dos, mu, kT)
assert abs(naive_ratio - 1) > 0.2

# ---------- scan of the error ----------
scan_T = np.arange(500, 20001, 250)
scan_error = np.array([fixed_mu_error(energy, dos, electrons, KB * T)
                       for T in scan_T])
assert np.all(scan_error > 0)
ten_percent_T = brentq(lambda T: fixed_mu_error(
    energy, dos, electrons, KB * T) - 0.10, 1000, 10000)

# ---------- output ----------
print("DOS table: energy (eV) : g (states/eV/atom)")
for start in range(0, len(energy), 5):
    print("  " + "  ".join(f"{a:.1f}:{b:.2f}" for a, b in zip(
        energy[start:start + 5], dos[start:start + 5])))
print(f"electrons per atom: {electrons:.0f}")
print(f"hbar^2 lambda<w^2>: {lambda_w2 * 1e6:.0f} meV^2")
print(f"atomic density: {atom_density * 1e-27:.0f} nm^-3")
print(f"Debye energy: {debye_energy * 1e3:.0f} meV")
print(f"lattice temperature: {lattice_T:.0f} K")
print(f"Fermi energy eF on table scale: {eF:.4f} eV")
print(f"g(eF): {gF:.4f} states/eV/atom; slope {slope_F:.4f} /eV^2/atom")
print(f"G at T=0 limit: {coupling_factor(gF**2) / 1e17:.4f} e17 W/m3/K")
print("Te(K) mu-eF(eV) G Gfix(e17 W/m3/K) error(%) extra electrons/atom")
for T in (300, 1000, 2000, 3000, 5000, 7500, 10000, 15000, 20000):
    kT = KB * T
    mu = chemical_potential(energy, dos, electrons, kT)
    I = coupling_integral(energy, dos, mu, kT)
    I_fixed = coupling_integral(energy, dos, eF, kT)
    extra = electron_count(energy, dos, eF, kT) - electrons
    print(f"{T:6d} {mu - eF:9.5f} {coupling_factor(I) / 1e17:8.4f} "
          f"{coupling_factor(I_fixed) / 1e17:8.4f} "
          f"{100 * (I_fixed / I - 1):9.4f} {extra:9.5f}")
print(f"error reaches 10% at Te = {ten_percent_T:.0f} K")
best = np.argmax(scan_error)
print(f"largest error, 500-20000 K scan: {100 * scan_error[best]:.1f} % "
      f"at {scan_T[best]} K")
print(f"10000 K: kT = {hot_kT:.4f} eV")
print(f"10000 K: I(mu) = {hot_I:.4f}, I(eF) = {hot_I_fixed:.4f} /eV^2")
print(f"10000 K: low-T law would give "
      f"{100 * low_T_law(hot_kT, slope_F / gF):.2f} % error")
print(f"10000 K: error without d band: {100 * background_error:.2f} %")
print(f"500 K: error {100 * cold_error:.6f} %, law {100 * cold_law:.6f} %")
print(f"sqrt band, eF 7 eV, kT 0.2 eV: error {100 * root_error:.5f} %, "
      f"law {100 * root_law:.5f} %")
print(f"shelf-and-peak table, kT 0.5 eV: error {100 * odd_error:.2f} %")
print(f"row sum / segment result for I at 1000 K: {naive_ratio:.2e}")
print(f"worst closed form vs quadrature: {worst_quadrature:.1e} (relative)")
for T, ratio in golden_ratio.items():
    print(f"golden-rule power / G(Te-TL) at {T:.0f} K: {ratio:.4f}")
print(f"half d coupling, 10000 K: G {coupling_factor(half_I) / 1e17:.3f} "
      f"e17 W/m3/K, change {100 * (half_I / hot_I - 1):.1f} %")
print(f"  fixed-mu error then: {100 * (half_I_fixed / half_I - 1):.1f} %")
print(f"d band down {shift:.1f} eV, 10000 K: G "
      f"{coupling_factor(shift_I) / 1e17:.3f} e17 W/m3/K, "
      f"change {100 * (shift_I / hot_I - 1):.1f} %")
print(f"  fixed-mu error then: {100 * shift_error:.1f} %")
print(f"electrons above table top at 20000 K: {lost_tail:.1e} per atom")
print("all assertions hold")
```

Output:

```
DOS table: energy (eV) : g (states/eV/atom)
  -9.5:0.00  -9.0:0.10  -8.0:0.15  -7.0:0.20  -6.0:0.25
  -5.5:0.50  -5.0:2.00  -4.5:2.60  -4.0:2.90  -3.5:3.20
  -3.0:2.80  -2.5:3.20  -2.0:2.40  -1.5:0.40  -1.0:0.32
  1.0:0.28  5.0:0.28  10.0:0.35  20.0:0.45  30.0:0.50
electrons per atom: 11
hbar^2 lambda<w^2>: 30 meV^2
atomic density: 85 nm^-3
Debye energy: 30 meV
lattice temperature: 300 K
Fermi energy eF on table scale: -0.0083 eV
g(eF): 0.3002 states/eV/atom; slope -0.0200 /eV^2/atom
G at T=0 limit: 0.5044 e17 W/m3/K
Te(K) mu-eF(eV) G Gfix(e17 W/m3/K) error(%) extra electrons/atom
   300   0.00007   0.5044   0.5044    0.0010  -0.00002
  1000   0.00081   0.5044   0.5044    0.0108  -0.00024
  2000   0.00336   0.5060   0.5062    0.0505  -0.00101
  3000   0.01018   0.5438   0.5460    0.4125  -0.00309
  5000   0.07319   1.0367   1.1382    9.7958  -0.02495
  7500   0.27171   2.1579   2.9899   38.5563  -0.11673
 10000   0.54206   3.1325   5.2170   66.5455  -0.28053
 15000   1.13212   4.2786   8.4994   98.6469  -0.71777
 20000   1.69944   4.7869   9.8714  106.2167  -1.16306
error reaches 10% at Te = 5023 K
largest error, 500-20000 K scan: 106.2 % at 20000 K
10000 K: kT = 0.8617 eV
10000 K: I(mu) = 0.5596, I(eF) = 0.9319 /eV^2
10000 K: low-T law would give 1.08 % error
10000 K: error without d band: 0.20 %
500 K: error 0.002711 %, law 0.002711 %
sqrt band, eF 7 eV, kT 0.2 eV: error 0.06727 %, law 0.06714 %
shelf-and-peak table, kT 0.5 eV: error -3.22 %
row sum / segment result for I at 1000 K: 4.18e-04
worst closed form vs quadrature: 1.8e-13 (relative)
golden-rule power / G(Te-TL) at 3000 K: 0.9926
golden-rule power / G(Te-TL) at 10000 K: 0.9975
half d coupling, 10000 K: G 1.807 e17 W/m3/K, change -42.3 %
  fixed-mu error then: 58.1 %
d band down 0.3 eV, 10000 K: G 2.608 e17 W/m3/K, change -16.7 %
  fixed-mu error then: 50.6 %
electrons above table top at 20000 K: 6.3e-08 per atom
all assertions hold
```
